# One capture-zone peak does not fix the critical nucleus size: verification in Python

```python
"""Does the central peak of a capture-zone histogram identify the critical nucleus i?
Result under test: it does not at a few hundred zones. Islands with i=1 and a finite
footprint imitate point islands with i=2; i=2 with some adatoms arriving in pairs
imitates i=1. Patchy nucleation rates imitate less well, because they skew the peak.
Model: a gap g between islands on a row nucleates at rate g**lam, lam=2i+3, at a
position distributed as [x(g-x)]**(i+1), during unit time (scaled length unit ell).
Paired arrivals with i=2: rate (1-u)*g**7 + u*g**4, second profile [x(g-x)]**2.
w: island footprint; v: variance of ln(rate) between patches; s: zone / mean zone.
h: hop rate to each side; F: flux per site; kappa: bonding rate of a co-located pair.
beta: exponent of the generalized Wigner surmise a*s**beta*exp(-b*s*s), mean one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import beta as beta_fn, gammainc, gammaln
from scipy.stats import chi2, ncx2, norm, skew


def grow(i, w=0.0, v=0.0, u=0.0, rate=1.0, pair_boost=1.0, seed=1,
         patches=3000, lam=None):
    """Return the ordered free gaps at unit time."""
    rng = np.random.default_rng(seed)
    lam = 2 * i + 3 if lam is None else lam
    gaps = np.full(patches, 100.0)
    quantiles = norm.ppf((np.arange(patches) + 0.5) / patches)
    rates = rate * np.exp(np.sqrt(v) * rng.permutation(quantiles))
    clock = np.zeros(patches)
    active = np.ones(patches, dtype=bool)
    while active.any():
        idx = np.flatnonzero(active)
        paired = u * pair_boost * gaps[idx] ** 4
        hazard = (1 - u) * rates[idx] * gaps[idx] ** lam + paired
        when = clock[idx] + rng.exponential(size=idx.size) / hazard
        fired = when < 1.0
        active[idx[~fired]] = False
        pair_share = (paired / hazard)[fired]
        idx = idx[fired]
        clock[idx] = when[fired]
        shape = np.full(idx.size, i + 2.0)
        if u > 0:
            shape[rng.random(idx.size) < pair_share] = 3.0
        r = rng.beta(shape, shape)
        left = r * gaps[idx] - w / 2
        right = (1 - r) * gaps[idx] - w / 2
        fits = (left > 0) & (right > 0)
        split = idx[fits]
        copies = np.ones(gaps.size, dtype=int)
        copies[split] = 2
        first = np.cumsum(copies) - copies
        gaps = np.repeat(gaps, copies)
        rates = np.repeat(rates, copies)
        clock = np.repeat(clock, copies)
        active = np.repeat(active, copies)
        gaps[first[split]] = left[fits]
        gaps[first[split] + 1] = right[fits]
    return gaps


def zones(gaps, w=0.0):
    return w + 0.5 * (gaps + np.roll(gaps, -1))


def scaled(gaps, w=0.0):
    z = zones(gaps, w)
    return z / z.mean()


def histogram(s, edges):
    counts = np.histogram(s, edges)[0].astype(float)
    return counts / counts.sum()


def distance(p, q):
    return np.sum((p - q) ** 2 / q)


def power(noncentrality, dof):
    return ncx2.sf(chi2.ppf(0.95, dof), dof, noncentrality)


def zones_needed(p, q):
    dof = len(p) - 1
    nc = brentq(lambda x: power(x, dof) - 0.8, 0.1, 100)
    return nc / distance(p, q)


def neighbour_correlation(gaps):
    return np.corrcoef(gaps, np.roll(gaps, -1))[0, 1]


central = np.linspace(0.5, 1.5, 11)
narrow = np.linspace(0.7, 1.3, 7)
broad = np.r_[0, np.linspace(0.5, 1.6, 12), 3]

# Fragmentation simulation against exact scaling moments
plain = {}
for i in (1, 2):
    g = grow(i, seed=10 + i)
    plain[i] = g
    lam = 2 * i + 3
    r_moment = beta_fn(i + 2 + lam, i + 2) / beta_fn(i + 2, i + 2)
    exact_second = (lam - 1) / lam**2 / (1 - 2 * r_moment)
    first_moment, second_moment = np.mean(g**lam), np.mean(g**(2 * lam))
    assert abs(first_moment * lam - 1) < 0.02
    assert abs(second_moment / exact_second - 1) < 0.04
    print(f"i={i}: <g^lam> sim {first_moment:.4f}, exact {1/lam:.4f}")
    print(f"i={i}: <g^2lam> sim {second_moment:.4f}, exact {exact_second:.4f}")

# Find parameters that imitate the other nucleus size, by the central peak only
target = {i: histogram(scaled(plain[i]), central) for i in (1, 2)}


def match(goal, i, name, grid, seed):
    """Fit every bin share smoothly over the scan, then minimize the mismatch."""
    shares = []
    for number, value in enumerate(grid):
        options = {name: value}
        g = grow(i, seed=seed + number, patches=1500, **options)
        shares.append(histogram(scaled(g, options.get("w", 0.0)), central))
    raw = [1e4 * distance(p, goal) for p in shares]
    print(f"mismatch x 1e4, {name}={grid[0]:.1f}..{grid[-1]:.1f}: "
          + " ".join(f"{x:.0f}" for x in raw))
    unit = grid / grid[-1]
    coefficients = np.polyfit(unit, np.array(shares), 3)
    dense = np.linspace(0, 1, 2001)
    smooth = np.vander(dense, 4) @ coefficients
    mismatch = np.sum((smooth - goal) ** 2 / goal, axis=1)
    k = int(np.argmin(mismatch))
    assert 0 < k < dense.size - 1, "best match must lie inside the scan"
    return float(dense[k] * grid[-1])


w_best = match(target[2], 1, "w", np.linspace(0, 0.4, 9), 100)
u_best = match(target[1], 2, "u", np.linspace(0, 1, 9), 200)
v_best = match(target[1], 2, "v", np.linspace(0, 2, 9), 300)
foot = grow(1, w=w_best, seed=501)
samples = {"i=1 point": (plain[1], 0.0), "i=2 point": (plain[2], 0.0),
           "i=1 footprint": (foot, w_best),
           "i=2 paired": (grow(2, u=u_best, seed=503), 0.0),
           "i=2 patchy": (grow(2, v=v_best, seed=502), 0.0)}
widths, skews, correlations, peaks = {}, {}, {}, {}
print("central bins: ten of width 0.1 from s=0.5 to 1.5")
for name, (g, w) in samples.items():
    s = scaled(g, w)
    widths[name], skews[name] = s.std(), skew(s)
    correlations[name] = neighbour_correlation(g)
    peaks[name] = histogram(s, central)
    print(f"{name}: zone std {s.std():.4f}, skewness {skews[name]:.3f}, "
          f"gap corr {correlations[name]:.3f}")
    print("  " + " ".join(f"{p:.4f}" for p in peaks[name]))
assert widths["i=1 footprint"] < widths["i=1 point"]
assert widths["i=2 paired"] > widths["i=2 point"]
assert widths["i=2 patchy"] > widths["i=2 point"]
assert skews["i=2 patchy"] > skews["i=2 point"] + 0.05
assert correlations["i=2 patchy"] > correlations["i=1 point"] + 0.03

count = 300
rng = np.random.default_rng(700)
dof = len(central) - 2
plain_distance = distance(peaks["i=1 point"], peaks["i=2 point"])
plain_need = zones_needed(peaks["i=1 point"], peaks["i=2 point"])
narrow_need = zones_needed(histogram(scaled(plain[1]), narrow),
                           histogram(scaled(plain[2]), narrow))
assert narrow_need > plain_need
print(f"plain i=1 vs i=2: chi-square power at {count} zones "
      f"{power(count * plain_distance, dof):.3f}")
print(f"  zones for 80% power: s=0.5-1.5 {plain_need:.0f}, "
      f"s=0.7-1.3 {narrow_need:.0f}")
mismatches = {}
for imitator, original in (("i=1 footprint", "i=2 point"),
                           ("i=2 paired", "i=1 point"),
                           ("i=2 patchy", "i=1 point")):
    p, q = peaks[imitator], peaks[original]
    d = mismatches[imitator] = distance(p, q)
    predicted = power(count * d, dof)
    draws = rng.multinomial(count, p, size=20000)
    statistic = np.sum((draws - count * q) ** 2 / (count * q), axis=1)
    observed = np.mean(statistic > chi2.ppf(0.95, dof))
    assert abs(observed - predicted) < 0.03
    if imitator != "i=2 patchy":
        assert predicted < 0.15 and d < plain_distance / 3
    full_p = histogram(scaled(*samples[imitator]), broad)
    full_q = histogram(scaled(*samples[original]), broad)
    print(f"{imitator} vs {original}: power at {count} {predicted:.3f} "
          f"(draws {observed:.3f}), at {plain_need:.0f} "
          f"{power(plain_need * d, dof):.3f}")
    print(f"  zones for 80% power: central {zones_needed(p, q):.0f}, "
          f"full {zones_needed(full_p, full_q):.0f}")
assert mismatches["i=2 patchy"] > mismatches["i=2 paired"]


# Wigner surmise: check its normalization and mean, then vary the fitting window.
# The printed i uses the original rules, beta=2(i+1) in 1D and beta=i+1 in 2D. Small
# zones in this 1D model follow s**(2i+3) instead, and reading the same fits with
# beta=2i+3 gives i from 1.1 to 1.3, so the offset of the 1D values is due to the rule.
def wigner_b(beta):
    return np.exp(2 * (gammaln((beta + 2) / 2) - gammaln((beta + 1) / 2)))


def wigner_bins(beta, edges):
    mass = np.diff(gammainc((beta + 1) / 2, wigner_b(beta) * edges**2))
    return np.maximum(mass, 1e-300) / max(mass.sum(), 1e-300)


def fit_beta(shares, edges):
    cost = lambda beta: -np.sum(shares * np.log(wigner_bins(beta, edges)))
    return minimize_scalar(cost, bounds=(0.1, 80), method="bounded").x


b4 = wigner_b(4.0)
weight = lambda s: s**4 * np.exp(-b4 * s * s)
norm4 = quad(weight, 0, 10)[0]
assert abs(quad(lambda s: s * weight(s), 0, 10)[0] / norm4 - 1) < 1e-8
part = quad(weight, 0.7, 0.8)[0] / quad(weight, 0.7, 1.3)[0]
assert abs(part - wigner_bins(4.0, narrow)[0]) < 1e-8
fits = []
for low, high in ((0.3, 1.0), (0.7, 1.3), (0.5, 1.5), (1.0, 1.7), (0.0, 2.5)):
    edges = np.linspace(low, high, int(round((high - low) / 0.1)) + 1)
    beta = fit_beta(histogram(scaled(plain[1]), edges), edges)
    fits.append(beta)
    print(f"i=1 fit s={low:.1f}-{high:.1f}: beta {beta:.2f}, "
          f"read i: 1D {beta/2-1:.2f}, 2D {beta-1:.2f}")
assert max(fits) - min(fits) > 0.5
replicas = [fit_beta(x / count, central)
            for x in rng.multinomial(count, peaks["i=1 point"], size=200)]
print(f"beta scatter (std), {count} zones in s=0.5-1.5: {np.std(replicas):.2f}")

# Tenfold flux at fixed coverage: rate times time grows by 10**i, paired part by 10
flux_ratio = {}
for name, i, options in (("i=1 point", 1, {}), ("i=2 point", 2, {}),
                         ("i=1 footprint", 1, {"w": w_best}),
                         ("i=2 paired", 2, {"u": u_best, "pair_boost": 10.0}),
                         ("i=2 patchy", 2, {"v": v_best})):
    dense = grow(i, rate=10.0**i, seed=800 + i, patches=1500, **options)
    g, w = samples[name]
    flux_ratio[name] = zones(g, w).mean() / zones(dense, w).mean()
    print(f"{name}: density ratio for 10x flux {flux_ratio[name]:.3f}")
laws = {i: 10 ** (i / (2 * i + 3)) for i in (1, 2)}
for i in (1, 2):
    assert abs(flux_ratio[f"i={i} point"] / laws[i] - 1) < 0.015
print(f"scaling law: i=1 {laws[1]:.3f}, i=2 {laws[2]:.3f}")
assert flux_ratio["i=1 footprint"] < 1.70
assert abs(flux_ratio["i=2 patchy"] / laws[2] - 1) < 0.02
assert 10**0.25 - 0.02 < flux_ratio["i=2 paired"] < laws[2] + 0.02


# Two-adatom lattice equation, in units of h for rates and F/h for density
def hop_matrix(m):
    return diags([np.ones(m - 1), -2 * np.ones(m), np.ones(m - 1)], [-1, 0, 1])


def pair_rate(length, bonding):
    m = length - 1
    x = np.arange(1, length)
    density = x * (length - x) / 2
    hop = hop_matrix(m)
    together = np.eye(m).ravel()
    matrix = (kron(hop, identity(m)) + kron(identity(m), hop)
              - bonding * diags(together)).tocsc()
    source = -(density[:, None] + density[None, :]).ravel()
    pairs = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    return bonding * np.sum(pairs * together) / 2


weak = pair_rate(40, 1e-6)
assert abs(weak / (1e-6 * 40**5 / 240) - 1) < 1e-3
strong_exponent = np.log2(pair_rate(120, 1e6) / pair_rate(60, 1e6))
assert abs(strong_exponent - 4) < 0.1
print(f"gap-rate exponent, bonding at first encounter: {strong_exponent:.3f}")

# Three-adatom lattice equation with paired arrivals, F=h=1, paired fraction 0.4
size, fraction = 12, 0.4
m = size - 1
hop, one = hop_matrix(m), identity(m)
single = spsolve(hop.tocsc(), -np.ones(m))
same = np.eye(m)
pair_source = single[:, None] + single[None, :] + fraction * same
pair_matrix = (kron(hop, one) + kron(one, hop)).tocsc()
pair_density = spsolve(pair_matrix, -pair_source.ravel()).reshape(m, m)
triple_source = (pair_density[:, :, None] + pair_density[:, None, :]
                 + pair_density[None, :, :]
                 + fraction * (same[:, :, None] * single[None, None, :]
                               + same[:, None, :] * single[None, :, None]
                               + same[None, :, :] * single[:, None, None]))
triple_matrix = (kron(kron(hop, one), one) + kron(kron(one, hop), one)
                 + kron(kron(one, one), hop)).tocsc()
triple = spsolve(triple_matrix, -triple_source.ravel()).reshape(m, m, m)
site = np.arange(m)
contact = triple[site, site, site]
x = np.arange(1, size)
n = x * (size - x) / 2
assert np.allclose(contact, n**3 + 3 * fraction * n**2 / size, rtol=1e-8)
extra_ratio = np.sum(contact - single**3) / np.sum(single**3)
assert abs(extra_ratio / (28 * fraction / size**3) - 1) < 0.01

# Rough example: metal-atom rows on a Si(001)-like template
temperature, flux, coverage = 300.0, 0.01, 0.1
attempt, hop_barrier, bond_barrier = 1e13, 0.50, 0.15
desorption_energy, dimer_bond = 2.0, 0.6
kT = const.k * temperature / const.e
site_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9 / 2**0.5
h = attempt * np.exp(-hop_barrier / kT)
kappa = h * np.exp(-bond_barrier / kT)
ell = (240 * h**2 / (kappa * flux * coverage)) ** 0.2
mean_sites = zones(plain[1]).mean() * ell
time = coverage / flux
print(f"T {temperature:.0f} K, flux {flux} ML/s, coverage {coverage}")
print(f"barriers: hop {hop_barrier:.2f} eV, extra bonding {bond_barrier:.2f} eV")
print(f"attempt {attempt:.0e} /s, hop {h:.3e} /s, bonding {kappa:.1f} /s")
print(f"site {site_nm:.3f} nm, length unit ell {ell*site_nm:.1f} nm")
print(f"i=1 point-island mean zone {mean_sites*site_nm:.1f} nm "
      f"= {mean_sites:.0f} sites")
foot_mean = zones(foot, w_best).mean()
print(f"imitating footprint: w/ell {w_best:.4f}, {w_best*ell*site_nm:.1f} nm, "
      f"{w_best/foot_mean:.3f} of mean zone")
adatoms = 0.05
paired_mean = samples["i=2 paired"][0].mean()
paired_fraction = 12 / 28 * adatoms * u_best / (1 - u_best) / paired_mean**3
assert 0 < paired_fraction < 1
print(f"imitating pairs: u {u_best:.3f}, paired fraction {paired_fraction:.3f} "
      f"at {adatoms} adatoms per mean gap")
print(f"patches: v {v_best:.3f}, std ln(rate) {v_best**0.5:.3f}")

# Size of the neglected effects for the same numbers. The dwell ratio is for the final
# mean zone; early gaps are wider, so the steady adatom density is less accurate there.
length = 2 * int(round(mean_sites / 2))
full_rate = pair_rate(length, kappa / h)
half_rate = pair_rate(length // 2, kappa / h)
reduction = full_rate / (kappa / h * length**5 / 240)
effective_lam = np.log2(full_rate / half_rate)
assert 0 < reduction < 1 and 4 < effective_lam < 5
depleted = scaled(grow(1, lam=effective_lam, seed=900)).std()
desorbed = attempt * np.exp(-desorption_energy / kT) * time
broken = attempt * np.exp(-(dimer_bond + hop_barrier) / kT) * time
dwell = mean_sites**2 / (np.pi**2 * h)
print(f"neglected: mean island length {coverage*mean_sites*site_nm:.1f} nm")
print(f"neglected: pair depletion, rate factor {reduction:.3f}, "
      f"exponent {effective_lam:.3f}")
print(f"  zone std with that exponent {depleted:.4f}")
print(f"neglected: final dwell/run time {dwell/time:.4f}, site/zone {1/mean_sites:.4f}")
print(f"neglected: desorption {desorbed:.1e}, dimer breakup {broken:.1e} per run")
print(f"  for energies {desorption_energy:.1f} eV and {dimer_bond:.1f} eV (bond, plus hop barrier)")
print("all good")
```

Printed output:

```
i=1: <g^lam> sim 0.1993, exact 0.2000
i=1: <g^2lam> sim 0.1913, exact 0.1920
i=2: <g^lam> sim 0.1426, exact 0.1429
i=2: <g^2lam> sim 0.1316, exact 0.1317
mismatch x 1e4, w=0.0..0.4: 133 86 48 20 6 13 31 79 162
mismatch x 1e4, u=0.0..1.0: 121 71 45 24 8 1 1 9 30
mismatch x 1e4, v=0.0..2.0: 117 67 40 26 31 50 77 116 157
central bins: ten of width 0.1 from s=0.5 to 1.5
i=1 point: zone std 0.2889, skewness 0.271, gap corr -0.068
  0.0475 0.0803 0.1134 0.1401 0.1511 0.1432 0.1201 0.0935 0.0667 0.0442
i=2 point: zone std 0.2513, skewness 0.218, gap corr -0.057
  0.0331 0.0665 0.1109 0.1513 0.1670 0.1542 0.1256 0.0928 0.0617 0.0369
i=1 footprint: zone std 0.2492, skewness 0.315, gap corr -0.037
  0.0329 0.0705 0.1150 0.1516 0.1661 0.1531 0.1239 0.0905 0.0604 0.0360
i=2 paired: zone std 0.2881, skewness 0.266, gap corr -0.042
  0.0483 0.0802 0.1130 0.1398 0.1500 0.1435 0.1206 0.0933 0.0672 0.0441
i=2 patchy: zone std 0.2833, skewness 0.462, gap corr 0.056
  0.0434 0.0813 0.1211 0.1503 0.1553 0.1417 0.1161 0.0885 0.0614 0.0410
plain i=1 vs i=2: chi-square power at 300 zones 0.244
  zones for 80% power: s=0.5-1.5 1082, s=0.7-1.3 6617
i=1 footprint vs i=2 point: power at 300 0.055 (draws 0.054), at 1082 0.069
  zones for 80% power: central 29023, full 7337
i=2 paired vs i=1 point: power at 300 0.050 (draws 0.053), at 1082 0.051
  zones for 80% power: central 488526, full 336974
i=2 patchy vs i=1 point: power at 300 0.079 (draws 0.069), at 1082 0.176
  zones for 80% power: central 5516, full 2900
i=1 fit s=0.3-1.0: beta 5.18, read i: 1D 1.59, 2D 4.18
i=1 fit s=0.7-1.3: beta 5.63, read i: 1D 1.81, 2D 4.63
i=1 fit s=0.5-1.5: beta 5.34, read i: 1D 1.67, 2D 4.34
i=1 fit s=1.0-1.7: beta 5.12, read i: 1D 1.56, 2D 4.12
i=1 fit s=0.0-2.5: beta 5.18, read i: 1D 1.59, 2D 4.18
beta scatter (std), 300 zones in s=0.5-1.5: 0.85
i=1 point: density ratio for 10x flux 1.584
i=2 point: density ratio for 10x flux 1.930
i=1 footprint: density ratio for 10x flux 1.393
i=2 paired: density ratio for 10x flux 1.846
i=2 patchy: density ratio for 10x flux 1.932
scaling law: i=1 1.585, i=2 1.931
gap-rate exponent, bonding at first encounter: 4.000
T 300 K, flux 0.01 ML/s, coverage 0.1
barriers: hop 0.50 eV, extra bonding 0.15 eV
attempt 1e+13 /s, hop 3.984e+04 /s, bonding 120.4 /s
site 0.384 nm, length unit ell 121.5 nm
i=1 point-island mean zone 68.7 nm = 179 sites
imitating footprint: w/ell 0.2156, 26.2 nm, 0.301 of mean zone
imitating pairs: u 0.696, paired fraction 0.269 at 0.05 adatoms per mean gap
patches: v 0.778, std ln(rate) 0.882
neglected: mean island length 6.9 nm
neglected: pair depletion, rate factor 0.946, exponent 4.960
  zone std with that exponent 0.2891
neglected: final dwell/run time 0.0081, site/zone 0.0056
neglected: desorption 2.5e-20, dimer breakup 3.3e-05 per run
  for energies 2.0 eV and 0.6 eV (bond, plus hop barrier)
all good
```
